# The norm-restoring coefficient in the Bachelet–Hamann–Schlüter pseudopotential scheme: verification in Python

```python
"""Norm-restoring coefficient delta of the Bachelet-Hamann-Schlueter scheme.

Result under test: with w2 = gamma*(w1 + delta*g), g = r**(l+1)*f,
f = exp(-(r/rc)**lam), unit norm of w2 requires
    A*delta**2 + 2*B*delta + C = 0,
    A = <g|g>, B = <w1|g>, C = 1 - 1/gamma**2.
The root of smaller magnitude is delta = -C/(B + sqrt(D)), D = B*B - A*C.
The other root always produces a node.  D < 0 if and only if
gamma**2 > 1/(1 - B*B/A); a node appears at a smaller gamma**2 already.
w1: normalized nodeless state of V1 = (1-f)*V + c*f at the energy of the
all-electron state u; gamma: ratio u/w1 in the tail.
Example: hydrogen 2s (l = 0), Hartree atomic units.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma as gamma_function

LAM = 3.5
ENERGY = -0.125
BOX = 48.0
N = 600
h = BOX / N
r = h * np.arange(1, N)
k = np.pi * np.arange(1, N) / BOX
S = np.sqrt(2.0 / N) * np.sin(np.outer(r, k))
KINETIC = (S * (k**2 / 2)) @ S.T


def u_exact(x):
    return x * (x / 2 - 1) * np.exp(-x / 2) / np.sqrt(2)


def charge_beyond(R):
    """Closed-form 2s charge outside radius R."""
    return np.exp(-R) * (1 + R + R**2 / 2 + R**4 / 8)


def cutoff(x, rc):
    return np.exp(-(x / rc)**LAM)


def first_potential(x, rc, c):
    f = cutoff(x, rc)
    return -(1 - f) / x + c * f


def ground_state(potential):
    e, v = eigh(KINETIC + np.diag(potential), subset_by_index=[0, 0])
    v = v[:, 0] / np.sqrt(h)
    return e[0], v * np.sign(v.sum())


def ground_energy(potential):
    return eigh(KINETIC + np.diag(potential), eigvals_only=True,
                subset_by_index=[0, 0])[0]


def small_root(A, B, gamma2):
    C = 1 - 1 / gamma2
    return -C / (B + np.sqrt(B * B - A * C))


def construct(rc):
    c = brentq(lambda t: ground_energy(first_potential(r, rc, t)) - ENERGY,
               -5.0, 50.0, xtol=1e-11)
    w1 = ground_state(first_potential(r, rc, c))[1]
    assert np.all(w1[r < 30] > 0)
    tail = (r > 2.5 * rc) & (r < 2.5 * rc + 5)
    ratio = u_exact(r[tail]) / w1[tail]
    gam = ratio.mean()
    assert np.max(np.abs(ratio / gam - 1)) < 1e-4
    g = r * cutoff(r, rc)
    A, B = h * np.sum(g * g), h * np.sum(w1 * g)
    inner = r < 2.5 * rc
    m = np.min(w1[inner] / g[inner])
    limit_disc = 1 / (1 - B * B / A)
    limit_node = 1 / (1 - 2 * B * m + A * m * m)
    assert m < B / A and limit_node < limit_disc
    # sign of the corrected function on both sides of the node limit
    for factor, nodeless in ((1 - 1e-4, True), (1 + 1e-4, False)):
        target = limit_node * factor
        if target < limit_disc:
            trial = w1 + small_root(A, B, target) * g
            assert (np.min(trial[inner]) > 0) == nodeless
    return dict(rc=rc, c=c, w1=w1, gam=gam, g=g, A=A, B=B, m=m,
                disc=limit_disc, node=limit_node)


# general-l identity for the radial second derivative of g
x_, l_, q_, rc_ = sp.symbols("r l lambda r_c", positive=True)
t_ = (x_ / rc_)**q_
g_ = x_**(l_ + 1) * sp.exp(-t_)
lhs_ = (sp.diff(g_, x_, 2) - l_ * (l_ + 1) * g_ / x_**2) / g_
rhs_ = (q_**2 * t_**2 - q_ * (2 * l_ + q_ + 1) * t_) / x_**2
for values in ((0.7, 0, 3.5, 1.3), (1.9, 1, 3.5, 1.1), (1.2, 2, 4.0, 1.6)):
    sub = dict(zip((x_, l_, q_, rc_), values))
    assert abs(float((lhs_ - rhs_).subs(sub).evalf())) < 1e-9

scan = [construct(rc) for rc in (2.0, 2.5, 3.0, 4.0, 5.0)]
case = scan[3]
rc, c, w1, gam, g = (case[key] for key in ("rc", "c", "w1", "gam", "g"))
A, B, m = case["A"], case["B"], case["m"]
C = 1 - 1 / gam**2
D = B * B - A * C
assert D > 0
delta_small = small_root(A, B, gam**2)
delta_large = (-B - np.sqrt(D)) / A
assert abs(delta_small) < abs(delta_large)
A_closed = rc**3 * gamma_function(3 / LAM) / (LAM * 2**(3 / LAM))
assert abs(A / A_closed - 1) < 1e-6

# independent quadrature of the norm and numerical search for its roots
coefficients = S.T @ w1


def w1_at(x):
    x = np.atleast_1d(x)
    return np.sqrt(2.0 / N) * np.sin(np.outer(x, k)) @ coefficients


def gauss(a, b, points=300):
    x, weight = np.polynomial.legendre.leggauss(points)
    return a + (b - a) * (x + 1) / 2, weight * (b - a) / 2


xq, wq = gauss(0, BOX)
w1q, gq = w1_at(xq), xq * cutoff(xq, rc)


def norm(delta):
    return np.sum(wq * (w1q + delta * gq)**2)


best = minimize_scalar(norm, bracket=(-1.0, 0.0))
assert abs(best.fun - 1 / case["disc"]) < 1e-6
assert abs(best.x + B / A) < 1e-4
root_high = brentq(lambda d: gam**2 * norm(d) - 1, best.x, best.x + 5)
root_low = brentq(lambda d: gam**2 * norm(d) - 1, best.x - 5, best.x)
assert abs(root_high - delta_small) < 1e-5
assert abs(root_low - delta_large) < 1e-5
assert best.fun * case["disc"] * 1.001 > 1
assert best.fun * case["disc"] * 0.999 < 1

# second-step potential from the small root: energy, tail, interior charge
w2_shape = w1 + delta_small * g
assert np.all(w2_shape[r < 30] > 0)
t = (r / rc)**LAM
g_second = (LAM**2 * t**2 - LAM * (LAM + 1) * t) * g / r**2
V1 = first_potential(r, rc, c)
V2 = V1.copy()
near = r < 3.5 * rc
V2[near] += (delta_small * (g_second / 2 + (ENERGY - V1) * g)
             / w2_shape)[near]
energy2, state2 = ground_state(V2)
assert abs(energy2 - ENERGY) < 1e-5
assert np.max(np.abs(state2 - gam * w2_shape)) < 1e-4
R = 2.5 * rc
outside = r > R
assert np.max(np.abs(state2 - u_exact(r))[outside]) < 1e-4
coef2 = S.T @ state2
xi, wi = gauss(0, R)
state2_i = np.sqrt(2.0 / N) * np.sin(np.outer(xi, k)) @ coef2
charge_ae = 1 - charge_beyond(R)
charge_ps = np.sum(wi * state2_i**2)
charge_first = np.sum(wi * w1_at(xi)**2)
assert abs(charge_ps - charge_ae) < 1e-4

# critical interior charge: formula against direct integration
charge_critical = 1 - case["disc"] * charge_beyond(R) / gam**2
residual = w1_at(xi) - B / A * xi * cutoff(xi, rc)
assert abs(case["disc"] * np.sum(wi * residual**2) - charge_critical) < 1e-4
charge_node = 1 - case["node"] * charge_beyond(R) / gam**2


# rejected root: sign change and pole of the inverted potential
def rejected(x):
    return float(w1_at(x)[0] + delta_large * x * cutoff(x, rc))


values = w1 + delta_large * g
assert h * np.sum(g * values) < 0
changes = np.where((values[:-1] * values[1:] < 0) & (r[1:] < R))[0]
assert len(changes) >= 1
i0 = changes[-1]
r_node = brentq(rejected, r[i0], r[i0 + 1], xtol=1e-13)


def second_derivative(x, s=0.01):
    return (rejected(x + s) - 2 * rejected(x) + rejected(x - s)) / s**2


def inverted(x):
    return ENERGY + second_derivative(x) / (2 * rejected(x))


slope = (rejected(r_node + 1e-3) - rejected(r_node - 1e-3)) / 2e-3
f0 = cutoff(r_node, rc)
t0 = (r_node / rc)**LAM
g0 = r_node * f0
g0_second = (LAM**2 * t0**2 - LAM * (LAM + 1) * t0) * g0 / r_node**2
V0 = first_potential(r_node, rc, c)
residue = delta_large * (g0_second / 2 + (ENERGY - V0) * g0) / slope
step = 1e-3
measured = step * (inverted(r_node + step) - inverted(r_node - step)) / 2
assert abs(residue) > 1e-4
assert abs(measured - residue) < 1e-2 * abs(residue) + 1e-4

print("Hydrogen 2s, l = 0, lambda =", LAM)
print(f"state energy                     {ENERGY:.6f} hartree")
print(f"outermost maximum of u           {3 + np.sqrt(5):.4f} bohr")
print(f"cutoff radius rc                 {rc:.2f} bohr")
print(f"constant c                       {c:.6f} hartree")
print(f"gamma                            {gam:.6f}")
print(f"gamma^2                          {gam**2:.6f}")
print(f"A                                {A:.6f} bohr^3")
print(f"B                                {B:.6f} bohr^(3/2)")
print(f"C                                {C:.6f}")
print(f"D                                {D:.6f} bohr^3")
print(f"small root delta                 {delta_small:.6f} bohr^(-3/2)")
print(f"large root delta                 {delta_large:.6f} bohr^(-3/2)")
print(f"-2B/A (large root at gamma=1)    {-2*B/A:.6f} bohr^(-3/2)")
print(f"-B/A (least norm)                {-B/A:.6f} bohr^(-3/2)")
print(f"m = min(w1/g) on grid            {m:.6f} bohr^(-3/2)")
print(f"cos^2 theta = B^2/A              {B*B/A:.6f}")
print(f"least norm sin^2 theta           {best.fun:.6f}")
print(f"gamma^2 limit, node              {case['node']:.6f}")
print(f"gamma^2 limit, D = 0             {case['disc']:.6f}")
print(f"ground energy of V2              {energy2:.7f} hartree")
print(f"radius R for charges             {R:.2f} bohr")
print(f"charge inside R, all-electron    {charge_ae:.6f}")
print(f"charge inside R, w1              {charge_first:.6f}")
print(f"charge inside R, gamma*w1        {gam**2*charge_first:.6f}")
print(f"charge inside R, V2 state        {charge_ps:.6f}")
print(f"charge inside R at node limit    {charge_node:.6f}")
print(f"charge inside R at D = 0         {charge_critical:.6f}")
print(f"node of rejected function        {r_node:.4f} bohr")
print(f"pole residue of its potential    {residue:.5f} hartree bohr")
print("Scan: rc (bohr), c (hartree), gamma^2, node limit on grid, D=0 limit,")
print("      small root (bohr^(-3/2)), D/B^2")
negative = 0
for s in scan:
    g2 = s["gam"]**2
    disc = s["B"]**2 - s["A"] * (1 - 1 / g2)
    negative += disc < 0
    assert (disc < 0) == (g2 > s["disc"])
    root = small_root(s["A"], s["B"], g2) if disc >= 0 else float("nan")
    print(f"{s['rc']:.1f} {s['c']:9.5f} {g2:.5f} {s['node']:.5f} "
          f"{s['disc']:.5f} {root:9.5f} {disc/s['B']**2:.4f}")
print(f"scan cases with D < 0            {negative} of {len(scan)}")
beyond = sum(s["gam"]**2 > s["node"] for s in scan)
print(f"scan cases beyond the node limit {beyond} of {len(scan)}")
print("tests ok")
```

Output:

```
Hydrogen 2s, l = 0, lambda = 3.5
state energy                     -0.125000 hartree
outermost maximum of u           5.2361 bohr
cutoff radius rc                 4.00 bohr
constant c                       -0.082537 hartree
gamma                            1.028863
gamma^2                          1.058560
A                                11.162202 bohr^3
B                                1.954682 bohr^(3/2)
C                                0.055320
D                                3.203281 bohr^3
small root delta                 -0.014774 bohr^(-3/2)
large root delta                 -0.335458 bohr^(-3/2)
-2B/A (large root at gamma=1)    -0.350232 bohr^(-3/2)
-B/A (least norm)                -0.175116 bohr^(-3/2)
m = min(w1/g) on grid            0.096244 bohr^(-3/2)
cos^2 theta = B^2/A              0.342296
least norm sin^2 theta           0.657704
gamma^2 limit, node              1.375249
gamma^2 limit, D = 0             1.520441
ground energy of V2              -0.1250000 hartree
radius R for charges             10.00 bohr
charge inside R, all-electron    0.940481
charge inside R, w1              0.943773
charge inside R, gamma*w1        0.999041
charge inside R, V2 state        0.940481
charge inside R at node limit    0.922674
charge inside R at D = 0         0.914511
node of rejected function        4.2797 bohr
pole residue of its potential    -0.06302 hartree bohr
Scan: rc (bohr), c (hartree), gamma^2, node limit on grid, D=0 limit,
      small root (bohr^(-3/2)), D/B^2
2.0   4.40947 0.95139 1.00017 1.00270   0.15242 19.9948
2.5   0.81202 0.96336 1.01013 1.02892   0.05423 2.3532
3.0   0.19084 0.98776 1.05975 1.10906   0.00883 1.1260
4.0  -0.08254 1.05856 1.37525 1.52044  -0.01477 0.8384
5.0  -0.13979 1.10704 2.19047 2.48114  -0.01399 0.8380
scan cases with D < 0            0 of 5
scan cases beyond the node limit 0 of 5
tests ok
```
